# Decay of Reflectance Fringes from a Weakly Absorbing Growing Film: test program

```python
# Result under test: while a weakly reflecting, weakly absorbing film grows,
# the amplitude of its normal-incidence reflectance fringes is multiplied by
# exp(-2 pi k / n) per fringe, one fringe being a thickness lambda/(2 n).
# Symbols: n + i k film index (time factor exp(-i omega t)), ns substrate
# index, lam vacuum wavelength (nm), d thickness (nm), a and b reflection
# amplitudes of the top and the film/substrate interfaces,
# rho = exp(-4 pi k d / lam) the double-pass field attenuation.
# Reference road: direct integration of the Helmholtz equation.
import numpy as np
from scipy.integrate import solve_ivp

FRINGES_GROWN = 12.3
SPAN = 10  # fringes between the two amplitudes that are compared


def grow_by_helmholtz(n, k, ns, lam):
    """Reflectance and transmittance into the substrate during growth."""
    k0 = 2 * np.pi / lam
    index_squared = (n + 1j * k) ** 2
    spacing = lam / (2 * n)
    d = np.linspace(0, FRINGES_GROWN * spacing, 3691)

    def slope(height, y):
        # y[0] = field E, y[1] = (dE/dz)/(i k0), z pointing into the substrate
        return np.array([-1j * k0 * y[1], -1j * k0 * index_squared * y[0]])

    sol = solve_ivp(slope, (0, d[-1]), np.array([1.0 + 0j, ns + 0j]),
                    method="DOP853", t_eval=d, rtol=1e-11, atol=1e-12,
                    max_step=spacing / 12)
    assert sol.success
    field, gradient = sol.y
    reflectance = np.abs((field - gradient) / (field + gradient)) ** 2
    transmittance = ns / np.abs((field + gradient) / 2) ** 2
    return d, reflectance, transmittance


def interfaces(n, k, ns):
    N = n + 1j * k
    return (1 - N) / (1 + N), (N - ns) / (N + ns)


def film_formula(d, n, k, ns, lam):
    a, b = interfaces(n, k, ns)
    z = np.exp(4j * np.pi * (n + 1j * k) * d / lam)
    return np.abs((a + b * z) / (1 + a * b * z)) ** 2


def fringe_amplitudes(d, R, spacing):
    """Extremum positions and drift-corrected amplitudes."""
    step = np.diff(R)
    i = np.where(step[:-1] * step[1:] < 0)[0] + 1
    i = i[d[i] > spacing / 4]
    odd = R[i + 1] - R[i - 1]
    curve = R[i + 1] - 2 * R[i] + R[i - 1]
    position = d[i] - (d[1] - d[0]) * odd / (2 * curve)
    value = R[i] - odd ** 2 / (8 * curve)
    amplitude = np.abs(value[1:-1] - (value[:-2] + value[2:]) / 2) / 2
    assert len(amplitude) > 2 * SPAN
    return position, amplitude


def apparent_ratio(amplitude, n, k):
    """Apparent k, from the decay over SPAN fringes, divided by true k."""
    decrement = np.log(amplitude[0] / amplitude[2 * SPAN]) / SPAN
    return decrement * n / (2 * np.pi * k)


def envelope_half_difference(s, t):
    return 2 * s * t * (1 - s**2) * (1 - t**2) / (1 - s**2 * t**2) ** 2


def local_ratio(s, t):
    return 1 - 2*t**2 / (1 - t**2) + 4*s**2*t**2 / (1 - s**2*t**2)


def envelope_ratio(n, k, ns):
    """Same ratio predicted by the envelopes, between fringes 1 and 11."""
    s, b0 = np.abs(interfaces(n, 0.0, ns))
    t = b0 * np.exp(-2 * np.pi * k / n * np.array([1, 1 + SPAN]))
    A = envelope_half_difference(s, t)
    return np.log(A[0] / A[1]) / SPAN * n / (2 * np.pi * k)


# ---------- worked example ----------
n, k, ns, lam = 1.40, 0.010, 1.77, 405.0
growth_rate = 60.0  # nm/min
spacing = lam / (2 * n)
factor = np.exp(-2 * np.pi * k / n)
a, b = interfaces(n, k, ns)
d, R, T = grow_by_helmholtz(n, k, ns, lam)
assert np.max(np.abs(R - film_formula(d, n, k, ns, lam))) < 1e-7

# leading-order reflectance and the size of what it drops
z = np.exp(4j * np.pi * (n + 1j * k) * d / lam)
R_leading = (abs(a)**2 + abs(b)**2 * np.abs(z)**2
             + 2 * np.real(np.conj(a) * b * z))
dropped = np.max(np.abs(R - R_leading))
dropped_bound = 2 * abs(a * b) * (abs(a) + abs(b)) ** 2
assert dropped < 1.1 * dropped_bound

position, A = fringe_amplitudes(d, R, spacing)
measured_spacing = (position[2 * SPAN + 1] - position[1]) / SPAN
assert abs(measured_spacing / spacing - 1) < 1e-3
ratio = apparent_ratio(A, n, k)
measured_factor = (A[2 * SPAN] / A[0]) ** (1 / SPAN)
assert abs(ratio - 1) < 0.03  # expected error is of order 2 |b|^2
assert abs(ratio - envelope_ratio(n, k, ns)) < 3e-3

# ---------- limiting law: nearly index-matched substrates ----------
limit_ratios = []
for case in [(1.40, 0.010, 1.45, 405.0), (2.00, 0.050, 2.10, 633.0)]:
    dc, Rc, _ = grow_by_helmholtz(*case)
    _, Ac = fringe_amplitudes(dc, Rc, case[3] / (2 * case[0]))
    limit_ratios.append(apparent_ratio(Ac, case[0], case[1]))
    assert abs(limit_ratios[-1] - 1) < 3e-3

# ---------- envelope correction, and failure at strong reflection ----------
for s, t in [(0.17, 0.12), (0.3, 0.5), (0.6, 0.4)]:
    def half_gap(u):
        return (((s + u) / (1 + s*u))**2 - ((s - u) / (1 - s*u))**2) / 2
    assert abs(half_gap(t) - envelope_half_difference(s, t)) < 1e-12
    h = 1e-5
    numeric = np.log(half_gap(t*np.exp(h)) / half_gap(t*np.exp(-h))) / (2*h)
    assert abs(numeric - local_ratio(s, t)) < 1e-6
ns_high = 4.0
dh, Rh, _ = grow_by_helmholtz(n, k, ns_high, lam)
_, A_high = fringe_amplitudes(dh, Rh, spacing)
ratio_high = apparent_ratio(A_high, n, k)
ratio_high_envelope = envelope_ratio(n, k, ns_high)
assert abs(ratio_high - ratio_high_envelope) < 0.02
assert ratio_high < 0.85
s_high, t_high = np.abs(interfaces(n, 0.0, ns_high))

# ---------- neglected effects in the example ----------
# incoherent return from an untreated rear face of the substrate
rear = ((ns - 1) / (ns + 1)) ** 2
R_inside = np.abs((b + a * z) / (1 + a * b * z)) ** 2
R_with_rear = R + T**2 * rear / (1 - R_inside * rear)
_, A_rear = fringe_amplitudes(d, R_with_rear, spacing)
ratio_rear = apparent_ratio(A_rear, n, k)
assert ratio_rear < ratio - 0.05

# uniform relative spread of d/lam: thickness across the beam, or the
# wavelength within a flat laser spectrum
nodes, weights = np.polynomial.legendre.leggauss(12)


def spread_amplitudes(width):
    mean = sum(w / 2 * film_formula(d * (1 + width * x / 2), n, k, ns, lam)
               for x, w in zip(nodes, weights))
    return fringe_amplitudes(d, mean, spacing)[1]


thickness_spread, bandwidth = 0.01, 1.0
A_spread = spread_amplitudes(thickness_spread)
ratio_spread = apparent_ratio(A_spread, n, k)
spread_loss = A_spread[2 * SPAN] / A[2 * SPAN]
spread_formula = np.sinc((1 + SPAN) * thickness_spread)
assert abs(spread_loss - spread_formula) < 3e-3
ratio_band = apparent_ratio(spread_amplitudes(bandwidth / lam), n, k)

# surface roughness reached by the end, height varying slowly sideways:
# average of the two specular fields, scattered light not collected
sigma, k0 = 5.0, 2 * np.pi / lam
x, w = np.polynomial.hermite_e.hermegauss(30)
w = w / w.sum()
top = abs(np.sum(w * np.exp(2j * k0 * sigma * x)))
through = abs(np.sum(w * np.exp(2j * (n - 1) * k0 * sigma * x)))
rough_loss = np.exp(-2 * (k0 * sigma)**2 * (1 + (n - 1)**2))
assert abs(top * through - rough_loss) < 1e-10
rough_shift = -np.log(rough_loss) / (SPAN * 2 * np.pi * k / n)

# ---------- printed numbers ----------
print(f"film index n: {n:.2f}")
print(f"film extinction coefficient k: {k:.4f}")
print(f"substrate index: {ns:.2f}")
print(f"wavelength: {lam:.0f} nm")
print(f"growth rate: {growth_rate:.0f} nm/min")
print(f"top interface |a|: {abs(a):.4f}")
print(f"film/substrate interface |b|: {abs(b):.4f}")
print(f"|b| squared: {abs(b)**2:.4f}")
print(f"fringe spacing lambda/(2n): {spacing:.2f} nm")
print(f"fringe spacing from Helmholtz trace: {measured_spacing:.2f} nm")
print(f"fringe period in time: {60 * spacing / growth_rate:.1f} s")
print(f"exponent 2 pi k/n per fringe: {2 * np.pi * k / n:.5f}")
print(f"predicted amplitude factor per fringe: {factor:.5f}")
print(f"Helmholtz amplitude factor per fringe: {measured_factor:.5f}")
print(f"predicted factor over {SPAN} fringes: {factor**SPAN:.4f}")
print(f"Helmholtz factor over {SPAN} fringes: {A[2*SPAN] / A[0]:.4f}")
print(f"fringes to halve amplitude: {np.log(2)*n/(2*np.pi*k):.2f}")
print(f"reflectance at zero thickness: {R[0]:.5f}")
print(f"fringe amplitude at fringe 1: {A[0]:.5f}")
print(f"fringe amplitude at fringe {1 + SPAN}: {A[2*SPAN]:.5f}")
print(f"k recovered from the trace: {k * ratio:.5f}")
print(f"apparent k / true k, Helmholtz: {ratio:.4f}")
print(f"apparent k / true k, envelopes: {envelope_ratio(n, k, ns):.4f}")
print(f"largest dropped reflectance: {dropped:.5f}")
print(f"leading estimate of its bound: {dropped_bound:.5f}")
print(f"index-matched case 1 (n=1.40, k=0.010, ns=1.45, 405 nm),"
      f" apparent/true k: {limit_ratios[0]:.5f}")
print(f"index-matched case 2 (n=2.00, k=0.050, ns=2.10, 633 nm),"
      f" apparent/true k: {limit_ratios[1]:.5f}")
print(f"high substrate index: {ns_high:.1f}")
print(f"high-index |b| squared: {t_high**2:.4f}")
print(f"high-index apparent/true k, Helmholtz: {ratio_high:.4f}")
print(f"high-index apparent/true k, envelopes: {ratio_high_envelope:.4f}")
print(f"high-index local ratio at d=0: {local_ratio(s_high, t_high):.4f}")
print(f"rear-face reflectance: {rear:.4f}")
print(f"apparent/true k with rear face: {ratio_rear:.4f}")
print(f"thickness spread, full width: {100*thickness_spread:.1f} %")
print(f"apparent/true k with thickness spread: {ratio_spread:.4f}")
print(f"spread factor at fringe {1+SPAN}, averaged trace: {spread_loss:.4f}")
print(f"spread factor at fringe {1+SPAN}, formula: {spread_formula:.4f}")
print(f"laser bandwidth, full width of flat spectrum: {bandwidth:.1f} nm")
print(f"apparent/true k with bandwidth: {ratio_band:.4f}")
print(f"final rms roughness: {sigma:.1f} nm")
print(f"roughness factor on specular fringe amplitude: {rough_loss:.4f}")
print(f"roughness shift of apparent k (specular): {100 * rough_shift:+.2f} %")
print("success")
```

Running it gives:

```
film index n: 1.40
film extinction coefficient k: 0.0100
substrate index: 1.77
wavelength: 405 nm
growth rate: 60 nm/min
top interface |a|: 0.1667
film/substrate interface |b|: 0.1168
|b| squared: 0.0136
fringe spacing lambda/(2n): 144.64 nm
fringe spacing from Helmholtz trace: 144.65 nm
fringe period in time: 144.6 s
exponent 2 pi k/n per fringe: 0.04488
predicted amplitude factor per fringe: 0.95611
Helmholtz amplitude factor per fringe: 0.95679
predicted factor over 10 fringes: 0.6384
Helmholtz factor over 10 fringes: 0.6429
fringes to halve amplitude: 15.44
reflectance at zero thickness: 0.07727
fringe amplitude at fringe 1: 0.03575
fringe amplitude at fringe 11: 0.02299
k recovered from the trace: 0.00984
apparent k / true k, Helmholtz: 0.9842
apparent k / true k, envelopes: 0.9843
largest dropped reflectance: 0.00304
leading estimate of its bound: 0.00313
index-matched case 1 (n=1.40, k=0.010, ns=1.45, 405 nm), apparent/true k: 0.99962
index-matched case 2 (n=2.00, k=0.050, ns=2.10, 633 nm), apparent/true k: 0.99967
high substrate index: 4.0
high-index |b| squared: 0.2318
high-index apparent/true k, Helmholtz: 0.6857
high-index apparent/true k, envelopes: 0.6862
high-index local ratio at d=0: 0.4224
rear-face reflectance: 0.0773
apparent/true k with rear face: 0.7926
thickness spread, full width: 1.0 %
apparent/true k with thickness spread: 1.0284
spread factor at fringe 11, averaged trace: 0.9802
spread factor at fringe 11, formula: 0.9802
laser bandwidth, full width of flat spectrum: 1.0 nm
apparent/true k with bandwidth: 0.9869
final rms roughness: 5.0 nm
roughness factor on specular fringe amplitude: 0.9861
roughness shift of apparent k (specular): +3.11 %
success
```
